THE WEAK-FIELD HALL CONDUCTIVITY AS AN AREA

In a two-dimensional metal or degenerate semiconductor layer, the Hall conductivity to first order in the magnetic field is fixed by an area. It is the area that the mean-free-path vector sweeps out as the wavevector goes once around the Fermi line. This guide derives that statement and uses it to find when the Hall sign can reverse. Cover the text below each "Pause" until you have an answer of your own.

1. PREMISES AND CONVENTIONS

The layer lies in the xy plane. The magnetic field is B ẑ, and the electric field E lies in the plane. Both are static and uniform. The elementary charge e is positive, so an electron carries −e.

One band ε(k) crosses the Fermi energy along one smooth closed line that does not cross itself. Each k state is doubly spin-degenerate. The velocity is v = ∇ε/ħ, where ∇ differentiates with respect to k. Berry curvature, orbital magnetic moments and Zeeman splitting are left out. On the Fermi line v is nonzero.

Collisions return the distribution f to the equilibrium Fermi function f₀(ε) at the rate 1/τ(k). The time τ may vary along the Fermi line and with energy. The mean-free-path vector is

l(k) = v(k) τ(k).

It is parallel to v, hence normal to the Fermi line.

The conductivity tensor is defined by J_i = Σ_j σ_ij E_j, where J is the current per unit width of the layer. We want σ_xy to first order in B, in the limit of zero temperature.

One more convention fixes every sign that follows. Let s be arc length along a constant-energy line, increasing in the direction

t = ẑ × v/|v|.

This is the velocity direction turned counterclockwise by a right angle.

Pause. With B > 0, does an electron move along its constant-energy line in the direction of t or against it?

The magnetic force gives ħ dk/dt = −e v × B. Since v × ẑ = −|v| t, this becomes

dk/dt = (eB|v|/ħ) t.

The electron moves along t. If the lower energies lie inside the line, v points outward and t runs counterclockwise. If they lie outside, v points inward and t runs clockwise. We call the two cases an electron line and a hole line.

2. THE BOLTZMANN EQUATION TO FIRST ORDER IN E

In a steady, uniform state the Boltzmann equation reads

−(e/ħ)(E + v × B)·∇f = −(f − f₀)/τ.

Write f = f₀ + g, with g proportional to E.

Pause. Which of the two fields can act on f₀, and which must act on g?

Because f₀ depends on k through ε alone, ∇f₀ = ħv f₀′, where the prime is a derivative with respect to ε. The magnetic term then contains (v × B)·v, which is zero. So B acts on g. The electric term acting on g would be of second order in E and is dropped. What remains is

−e f₀′ v·E − (e/ħ)(v × B)·∇g = −g/τ.

Use v × B = −B|v| t, and note that t·∇ is the derivative ∂/∂s. Multiplying by −τ gives

g = −e(−f₀′) l·E − (eB|l|/ħ) ∂g/∂s.

The combination −f₀′ is kept together because it is positive.

3. SOLVING TO FIRST ORDER IN B

At B = 0 the last equation gives

g₀ = −e(−f₀′) l·E.

The sign makes sense: the electric force on an electron is −eE, so states moving against E gain occupation.

To reach first order in B, insert g₀ into the derivative term.

Pause. The factor −f₀′ varies steeply near the Fermi energy. Does ∂/∂s produce a term from that steepness?

It does not. The derivative runs along a line of constant energy, where f₀′ has one value. For the same reason, no derivative of τ with respect to energy enters. The first-order term is therefore

g₁ = +e(−f₀′)(eB|l|/ħ) E·(∂l/∂s).

The sum of both terms is

g₀ + g₁ = −e(−f₀′) E·[ l − (eB|l|/ħ) ∂l/∂s ].

The bracket has a direct reading. In one relaxation time an electron moves along its constant-energy line by the k-space distance τ(eB|v|/ħ) = eB|l|/ħ. To first order in that distance, the bracket is the vector l taken at the place where the electron was one relaxation time earlier. 

This reading also shows what must be small. The change of l over that distance, divided by |l|, is

η = (eB/ħ)|∂l/∂s|.

The ratio η measures the first-order correction against the vector that it corrects.

4. FROM THE DISTRIBUTION TO THE CURRENT

The current density sums −e v over the occupied states, with a factor 2 for spin:

J = −2e ∫ v g d²k/(2π)².

For σ_xy take E along y and read off J_x. Look first at the term without B, which is proportional to the integral of v_x l_y. Since l is parallel to v, we have v_x l_y = v_y l_x, so the zero-field tensor is symmetric. It can have an off-diagonal part if the layer has low symmetry. The Hall part is the term linear in B, and from here on σ_xy denotes that term:

σ_xy = −(2e³B/ħ) ∫ (−f₀′) v_x |l| (∂l_y/∂s) d²k/(2π)².

Pause. The integral runs over an area in k space. How can it be cut into constant-energy lines, and what happens to the factor |l|?

Two lines with energies ε and ε + dε are separated by dε/(ħ|v|), because ħ|v| is the slope of the band along its normal. So

d²k = ds dε/(ħ|v|).

The factors now combine: v_x|l|/|v| = v_xτ = l_x. The speed has disappeared, and l alone is left:

σ_xy = −[2e³B/((2π)²ħ²)] ∫ dε (−f₀′) ∮ l_x (∂l_y/∂s) ds.

As the temperature goes to zero, −f₀′ becomes a delta function at the Fermi energy. With l varying continuously with energy there, the energy integral selects the Fermi line. With h = 2πħ,

σ_xy = −(2e³B/h²) ∮ l_x dl_y.

5. RECOGNISING THE AREA

As k goes once around the Fermi line, l returns to its starting value. Its tip, drawn from a common origin, traces a closed curve in a plane whose axes are l_x and l_y.

Pause. What does ∮ l_x dl_y mean for a closed curve?

By Green's theorem it is the enclosed area, counted positive for parts encircled counterclockwise. If the curve winds around a region more than once, or has loops of both senses, each region counts with its winding number.

To get a form that treats both axes alike, integrate by parts. The integral of the total differential d(l_x l_y) around a closed curve is zero, so ∮ l_y dl_x = −∮ l_x dl_y. Define

A_l = (1/2) ∮ ẑ·(dl × l) = (1/2) ∮ (l_y dl_x − l_x dl_y) = −∮ l_x dl_y.

This area is positive when the tip of l runs clockwise. Inserting it gives the Ong formula:

σ_xy = 2 (e³/h²) B A_l.

The factor 2 is the spin degeneracy. The line must be traversed along t, the direction in which electrons move for B > 0. Reversing the traversal without changing the formula would give the wrong sign.

Exchanging x and y in the derivation replaces ∮ l_x dl_y by ∮ l_y dl_x, so the terms linear in B satisfy σ_yx = −σ_xy. The corresponding correction to σ_xx contains ∮ l_x dl_x, which vanishes. To first order, B leaves the diagonal conductivity unchanged.

6. A CHECK WITH TWO MASSES

Take ε = ħ²k_x²/(2m₁) + ħ²k_y²/(2m₂) and a constant τ. The Fermi line is an ellipse with semi-axes a and b. Parametrise it counterclockwise as k_x = a cos w, k_y = b sin w. Then

l_x = (ħτa/m₁) cos w,   l_y = (ħτb/m₂) sin w.

Pause. What is A_l, including its sign?

The tip of l traces an ellipse counterclockwise, so

A_l = −πħ²τ²ab/(m₁m₂).

The electron density per area is n = 2πab/(2π)² = ab/(2π). The formula therefore gives

σ_xy = −n e³τ²B/(m₁m₂).

Compare this with the drift equations for a mean velocity u:

m₁u_x/τ = −e(E_x + u_yB),
m₂u_y/τ = −e(E_y − u_xB).

Set E_x = 0. To lowest order u_y = −eτE_y/m₂. The first equation then gives u_x = e²τ²BE_y/(m₁m₂), and J_x = −neu_x reproduces the same σ_xy. Both the prefactor and the sign agree.

7. TURNING THE VECTOR AND STRETCHING IT

Let θ be the angle of l from the x axis, and let n̂ = l/|l|. A small step along the Fermi line can stretch l or turn it:

dl = n̂ d|l| + t |l| dθ.

Pause. Which of the two parts contributes to the area?

The stretching part is parallel to l, so its cross product with l vanishes. For the turning part t × n̂ = −ẑ. Hence

A_l = −(1/2) ∮ |l|² dθ = −(1/2) ∮ |l|² κ ds,

where κ = dθ/ds. Since t is l's direction turned by a fixed right angle, κ is also the rate at which the tangent turns. It is the signed curvature of the Fermi line, positive where the line bends to the left.

Now let |l| have the same value l₀ all along the line. Then

A_l = −(l₀²/2) ∮ dθ.

Pause. Suppose the Fermi line has deep dents. Does this integral depend on them?

By the theorem of turning tangents, the tangent of a smooth closed curve that does not cross itself turns by 2π in total when the curve is traversed counterclockwise, and by −2π when clockwise. Dents add equal amounts of left and right turning. Therefore

A_l = −πl₀² for an electron line,
A_l = +πl₀² for a hole line.

In both cases |A_l| = πl₀², whatever the shape of the line.

8. WHEN CAN THE HALL SIGN REVERSE?

For the open-circuit Hall effect, pass a current along x and set J_y = 0. Suppose the layer has fourfold rotational symmetry. The symmetric zero-field tensor is then isotropic, with σ_yy = σ_xx and no off-diagonal part. From J_y = σ_yxE_x + σ_xxE_y = 0 we get E_y = (σ_xy/σ_xx)E_x. To first order in B, J_x = σ_xxE_x, so the Hall coefficient of the layer is

R_H = E_y/(J_xB) = σ_xy/(Bσ_xx²).

Its sign is the sign of A_l.

Pause. Take an electron line. What two features must be present together to make R_H positive?

First, the line must have a dented part. If κ is nowhere negative, −|l|²κ is nowhere positive, and A_l cannot be positive. Second, |l| must vary along the line, since constant |l| gives −πl₀². A reversal thus needs segments with κ < 0 on which |l| is large enough to outweigh the rest.

This becomes simple when the curved parts fall into two groups. Let |l| = l₁ on all segments that bend left, with total turning Φ₊. Let |l| = l₂ on all segments that bend right, with total turning −Φ₋. Join them by straight segments, along which |l| passes continuously from one value to the other. The straight segments have dθ = 0 and sweep no area. Hence

A_l = −(1/2)(l₁²Φ₊ − l₂²Φ₋),   with Φ₊ − Φ₋ = 2π.

The Hall signal vanishes at l₂/l₁ = √(Φ₊/Φ₋) and is positive above that ratio.

9. NUMERICAL ILLUSTRATION: AN ELECTRON-DOPED CHANNEL WITH A SIGN CHANGE

Consider a model two-dimensional semiconductor channel, doped with electrons, with one fourfold-symmetric electron line. All its parameters are assumed.

The line has four rounded lobes with dents between them. Each lobe ends in an arc that turns left by 5π/6. Each dent is an arc that turns right by π/3. Both kinds of arc have the radius ρ = 0.2 nm⁻¹ in k space, and they are joined by straight segments of length L = 0.2 nm⁻¹.

Does such a line close without crossing itself? Start at a lobe tip on the k_x axis, where the tangent points at π/2. Up to the middle of the next dent the tangent angle rises to 11π/12 and falls back to 3π/4. That midpoint lies on the diagonal k_x = k_y if the tip is at distance

k_t = (1 + √2)ρ + √(3/2) L = 0.728 nm⁻¹

from the origin. On this piece the tangent always points to the left of the outward radius, so the polar angle grows steadily from 0 to π/4. Reflections and quarter turns complete a closed line without crossings.

The turning angles are Φ₊ = 4 × 5π/6 = 10π/3 and Φ₋ = 4 × π/3 = 4π/3. Their difference is 2π, as required. The sign changes at

l₂/l₁ = √(5/2) = 1.58.

Pause. If l₂ is twice l₁, what sign do you expect, and how large is the area compared with that for l₂ = l₁?

Let l₁ have the assumed value 20 nm in two states of the channel, and let the field be B = 0.1 T.

State 1 has l₂ = l₁. The mean free path is uniform, and

A_l = −πl₁² = −1260 nm²,
σ_xy = −2.35 × 10⁻⁶ S.

State 2 has the assumed value l₂ = 40 nm, with |l| varying linearly along the straight segments. Then

A_l = −(1/2)[l₁²(10π/3) − 4l₁²(4π/3)] = +πl₁² = 1260 nm²,
σ_xy = 2.35 × 10⁻⁶ S.

The Hall conductivity has kept its magnitude and reversed its sign, although the Fermi line and the electron density are the same in both states.

The first-order ratio η can be checked from section 3. On an arc |∂l/∂s| = |l|/ρ, so its largest arc value, in the dents of state 2, is eBl₂/(ħρ) = 0.030. On the straight segments it is eB(l₂ − l₁)/(ħL) = 0.015. Both are below one twentieth, so the first-order change of l is small everywhere on the line. In this model, lengthening the mean free path in the dents turns a negative Hall coefficient into a positive one.